# Maximum overlap methods for excited SCF states: selection, stability and collapse: test program

```python
# Maximum overlap method (MOM, running reference) and IMOM (first reference frozen).
# Real UHF, Loewdin basis, Hartree units. Step: diagonalize F[P]+shift*(1-P), occupy by a
# criterion on O = Cref^T C, mix P <- (1-alpha)P + alpha*Pnew.
# Under test: gauge dependence of the criteria; local multipliers 1-alpha*eig((D+shift)^-1 H),
# D = eps_a-eps_i, H = half orbital Hessian; thresholds of the two-level model
# F = diag(E,0)+U(1-P); collapse of MOM but not IMOM in an asymmetric H4 chain.
import numpy as np
from itertools import combinations
from scipy.linalg import expm
from scipy.optimize import root
from scipy.constants import physical_constants
from pyscf import gto, scf
EV = physical_constants['Hartree energy in eV'][0]
rng = np.random.default_rng(1)

def select(crit, ref, C, n):
    O = ref.T @ C
    if crit == 'det':
        return list(max(combinations(range(C.shape[1]), n),
                        key=lambda s: abs(np.linalg.det(O[:, list(s)]))))
    p = {'signed': O.sum(0), 'abs': abs(O.sum(0)), 'proj': (O**2).sum(0)}[crit]
    return sorted(np.argsort(-p)[:n].tolist())

# ---------- two-level model, basis (a, i), E = 1; returns last two Bloch vectors
def model(U, mode, alpha, theta, nit=400):
    c = np.array([[np.cos(theta)], [np.sin(theta)]]); ref = c; P = c @ c.T; out = []
    for _ in range(nit):
        C = np.linalg.eigh(np.diag([1.0, 0.0]) + U*(np.eye(2)-P))[1]
        c = C[:, select('proj', ref, C, 1)]
        if mode == 'MOM': ref = c
        P = (1-alpha)*P + alpha*c @ c.T
        out.append((2*c[0, 0]*c[1, 0], 2*c[0, 0]**2-1))
    return out[-2], out[-1]
print('Model, alpha=1, tilt 0.01 rad: U/E, final n_z MOM, IMOM, E/2U; 1/sqrt2=%.4f' % 0.5**0.5)
for U in (0.45, 0.60, 0.69, 0.72, 0.90, 1.30):
    m, im = model(U, 'MOM', 1, 0.01), model(U, 'IMOM', 1, 0.01)
    print('  %.2f %8.4f %8.4f %8.4f' % (U, m[1][1], im[1][1], 0.5/U))
    assert abs(m[1][1]-(1 if U < 0.5 else 0.5/U if U < 0.5**0.5 else -1)) < 1e-8
    if U < 1: assert abs(im[1][1]-min(1, 0.5/U)) < 1e-8
    if 0.5 < U < 1: assert abs(im[0][0]+im[1][0]) < 1e-8 and abs(im[1][0]) > 0.1
    assert im[1][1] > -0.05
thc = 0.5*np.arccos(0.6)
print('Model U/E=0.60, alpha=0.2: critical tilt %.3f deg' % np.degrees(thc))
for th in (thc-0.01, thc+0.01, np.radians(43)):
    assert abs(model(0.6, 'MOM', 0.2, th)[1][1]-(1 if th < thc else -1)) < 1e-8
    assert abs(model(0.6, 'IMOM', 0.2, th)[1][1]-1) < 1e-8

# ---------- criteria on random orthogonal problems, 2 of 4
ndiff = 0
for _ in range(1000):
    A = np.linalg.qr(rng.normal(size=(4, 4)))[0][:, :2]; C = np.linalg.qr(rng.normal(size=(4, 4)))[0]
    best = min(combinations(range(4), 2),
               key=lambda s: np.linalg.norm(A @ A.T-C[:, list(s)] @ C[:, list(s)].T))
    assert list(best) == select('proj', A, C, 2)
    ndiff += select('det', A, C, 2) != list(best)
assert ndiff > 0
print('Random trials: det and proj choices differ in %d of 1000' % ndiff)

# ---------- H4
gaps = (1.60, 1.90, 1.75); z = np.cumsum((0,)+gaps)
mol = gto.M(atom=[('H', (0, 0, x)) for x in z], basis='sto-3g', unit='Bohr', verbose=0)
rhf = scf.RHF(mol); rhf.conv_tol = 1e-13; E0 = rhf.kernel()
s, V = np.linalg.eigh(mol.intor('int1e_ovlp')); X = V*s**-0.5 @ V.T; Xi = V*s**0.5 @ V.T
h = X @ rhf.get_hcore() @ X
eri = np.einsum('pqrs,pa,qb,rc,sd->abcd', mol.intor('int2e'), X, X, X, X, optimize=True)
gJ = eri.reshape(16, 16); gK = eri.transpose(0, 2, 1, 3).reshape(16, 16); I4 = np.eye(4)
C0 = Xi @ rhf.mo_coeff; C0 = C0*np.sign(C0[0])
def fock(P):
    J = (gJ @ (P[0]+P[1]).ravel()).reshape(4, 4)
    return np.array([h+J-(gK @ p.ravel()).reshape(4, 4) for p in P])
def energy(P): return 0.5*np.sum(P*(h+fock(P)))+mol.energy_nuc()
def dens(occ): return np.array([c @ c.T for c in occ])
def step(P, ref, shift, crit='proj'):
    occ, idx = [], []
    for f, p, r in zip(fock(P), P, ref):
        C = np.linalg.eigh(f+shift*(I4-p))[1]
        idx.append(select(crit, r, C, 2)); occ.append(C[:, idx[-1]])
    return occ, idx
def run(start, mode, alpha, shift=0.0, crit='proj', ref=None, maxit=1000):
    ref = start if ref is None else ref
    first, prev, P, hist = ref, start, dens(start), []
    for _ in range(maxit):
        occ, idx = step(P, ref, shift, crit); Pn = dens(occ)
        hist.append((energy(Pn), np.sum((first[0].T @ occ[0])**2),
                     np.prod([np.linalg.det(a.T @ b)**2 for a, b in zip(prev, occ)]),
                     idx == [[0, 1], [0, 1]], np.linalg.norm(Pn-Pt)))
        if np.linalg.norm(Pn-P) < 1e-9:
            e = hist[-1][0]
            return ('ground' if abs(e-E0) < 1e-8 else 'target' if abs(e-Et) < 1e-8 else 'other'), np.array(hist)
        P = (1-alpha)*P+alpha*Pn; prev = occ
        if mode == 'MOM': ref = occ
    return 'unconverged', np.array(hist)
def rotate(Cs, k):   # Cs ordered occupied|virtual, k index (spin, a, i)
    out = []
    for C, kk in zip(Cs, k.reshape(2, 2, 2)):
        K = np.zeros((4, 4)); K[2:, :2] = kk; K[:2, 2:] = -kk.T; out.append(C @ expm(K))
    return out
def grad(k, Cs):
    R = rotate(Cs, k); F = fock(dens([c[:, :2] for c in R]))
    return np.concatenate([(c[:, 2:].T @ f @ c[:, :2]).ravel() for c, f in zip(R, F)])
def hess_and_gaps(occ):
    Cs, D = [], []
    for f, o in zip(fock(dens(occ)), occ):
        e, C = np.linalg.eigh(f); io = select('proj', o, C, 2); iv = [j for j in range(4) if j not in io]
        Cs.append(C[:, io+iv]); D += [e[a]-e[i] for a in iv for i in io]
    H = np.diag(D).copy()
    for s1 in (0, 1):
        for s2 in (0, 1):
            g = np.einsum('pqrs,pa,qb,rc,sd->abcd', eri, Cs[s1], Cs[s1], Cs[s2], Cs[s2], optimize=True)
            B = 2*g[2:, :2, 2:, :2]
            if s1 == s2:
                B = B-g[2:, 2:, :2, :2].transpose(0, 2, 1, 3)-g[2:, :2, 2:, :2].transpose(0, 3, 2, 1)
            H[4*s1:4*s1+4, 4*s2:4*s2+4] += B.reshape(4, 4)
    return Cs, np.array(D), H
ground = [C0[:, :2], C0[:, :2]]; guessC = [C0[:, [0, 2, 1, 3]], C0]; guess = [c[:, :2] for c in guessC]
assert abs(energy(dens(ground))-E0) < 1e-10
H0min = np.linalg.eigvalsh(hess_and_gaps(ground)[2])[0]; assert H0min > 0
print('H4 spacings (bohr)', gaps, 'UHF/STO-3G')
print('E_ground %.6f Ha, lowest eigenvalue of H there %.4f Ha' % (E0, H0min))
print('RHF orbital energies (Ha)', np.round(rhf.mo_energy, 4))
i_, a_ = C0[:, 1], C0[:, 2]
Jia = np.einsum('pqrs,p,q,r,s', eri, i_, i_, a_, a_); Kia = np.einsum('pqrs,p,q,r,s', eri, i_, a_, i_, a_)
U = Jia-Kia; Efr = energy(dens(guess))-E0
assert abs(Efr-(rhf.mo_energy[2]-rhf.mo_energy[1]-U)) < 1e-6
for t in (0.3, 1.1):
    ph = np.cos(t)*a_+np.sin(t)*i_; p = np.outer(ph, ph).ravel(); W = C0[:, [2, 1]]
    perp = np.array([-np.sin(t), np.cos(t)])
    assert np.allclose(W.T @ ((gJ-gK) @ p).reshape(4, 4) @ W, U*np.outer(perp, perp), atol=1e-12)
print('Frozen: J %.4f K %.4f U %.4f E %.4f U-E %.4f Ha' % (Jia, Kia, U, Efr, U-Efr))
print('Frozen: U/E %.4f, model critical tilt %.2f deg' % (U/Efr, np.degrees(0.5*np.arccos(U/Efr))))
sol = root(grad, np.zeros(8), args=(guessC,), tol=1e-13)
assert np.linalg.norm(sol.fun) < 1e-9
Ct, D, H = hess_and_gaps([c[:, :2] for c in rotate(guessC, sol.x)])
target = [c[:, :2] for c in Ct]; Pt = dens(target); Et = energy(Pt)
uhf = scf.UHF(mol); dm = np.array([X @ p @ X for p in Pt]); S = uhf.get_ovlp()
assert abs(uhf.energy_tot(dm=dm)-Et) < 1e-10
for f, d in zip(uhf.get_fock(dm=dm), dm): assert np.abs(f @ d @ S-S @ d @ f).max() < 1e-8
print('E_target %.6f Ha, excitation %.6f Ha = %.3f eV' % (Et, Et-E0, (Et-E0)*EV))
print('<S^2> target %.4f, w(target) %.4f' % (2-np.sum((target[0].T @ target[1])**2), np.sum((guess[0].T @ target[0])**2)))
Ek = lambda k: energy(dens([c[:, :2] for c in rotate(Ct, k)])); d = 1e-3*np.eye(8)
Hfd = np.array([[(Ek(x+y)-Ek(x-y)-Ek(y-x)+Ek(-x-y))/8e-6 for y in d] for x in d])
assert np.abs(Hfd-H).max() < 1e-4
eH = np.linalg.eigvalsh(H); assert (eH < 0).sum() == 1 and (D < 0).sum() == 1
print('D at target (Ha)', np.round(np.sort(D), 3)); print('eig H at target (Ha)', np.round(eH, 3))
assert select('proj', guess[0], Ct[0], 2) == [0, 1] and select('proj', guess[0], C0, 2) != [0, 1]
print('p^2 on guess, target alpha orbitals occ|virt', np.round(((guess[0].T @ Ct[0])**2).sum(0), 4))

# local multipliers: formula against finite-difference Jacobian of the full damped map
basis = []
for sp in (0, 1):
    for p in range(4):
        for q in range(p+1):
            b = np.zeros((2, 4, 4)); b[sp, p, q] = b[sp, q, p] = 1 if p == q else 0.5**0.5; basis.append(b)
rho = {}; SH = 1.5
for alpha, sh in ((0.2, 0.0), (1.0, 0.0), (1.0, SH)):
    G = lambda P: (1-alpha)*P+alpha*dens(step(P, target, sh)[0])
    Jac = np.array([[np.sum(c*v) for c in basis] for v in [(G(Pt+1e-5*b)-G(Pt-1e-5*b))/2e-5 for b in basis]]).T
    mu = 1-alpha*np.linalg.eigvals(H/(D+sh)[:, None]); allmu = np.r_[mu, (1-alpha)*np.ones(12)]
    dist = abs(np.linalg.eigvals(Jac)[:, None]-allmu[None, :])
    assert dist.min(0).max() < 1e-6 and dist.min(1).max() < 1e-6
    rho[alpha, sh] = abs(allmu).max(); top = allmu[np.argmax(abs(allmu))]
    (lm, hm), (li, hi) = run(guess, 'MOM', alpha, sh), run(guess, 'IMOM', alpha, sh)
    print('alpha %.1f shift %.1f Ha: top multiplier %.4f%+.4fi' % (alpha, sh, top.real, top.imag))
    print('   MOM %s (%d it), IMOM %s (%d it)' % (lm, len(hm), li, len(hi)))
    assert li != 'ground'
    if rho[alpha, sh] > 1: assert lm != 'target' and li != 'target'
    if alpha == 0.2: assert rho[alpha, sh] < 1 and lm == li == 'target'
    if sh: assert (D+sh).min() > 0 and (mu.real > 1).sum() == 1 and lm == 'ground'
near = [c[:, :2] for c in rotate(Ct, 1e-8*rng.normal(size=8))]
def trace(mode):
    P, ref, out = dens(near), (near if mode == 'MOM' else guess), []
    for _ in range(30):
        occ = step(P, ref, SH)[0]; P = dens(occ); out.append(P)
        if mode == 'MOM': ref = occ
    return np.array(out)
ta, tb = trace('MOM'), trace('IMOM'); assert np.abs(ta-tb).max() < 1e-12
rate = np.linalg.norm(ta[-1]-Pt)/np.linalg.norm(ta[-2]-Pt)
assert abs(rate-rho[1.0, SH]) < 5e-3
print('Measured growth per step near target, shift %.1f Ha: %.4f' % (SH, rate))

# drift with level shift (hm, hi hold the last runs)
Gm = np.array([[np.sum(c*(fock(b)-h)) for b in basis] for c in basis])
tr = np.array([[np.trace(b[sp])/2 for b in basis] for sp in (0, 1)]); Q = np.eye(20)-tr.T @ tr
gmax = np.linalg.eigvalsh(Q @ Gm @ Q)[-1]; assert SH > gmax
assert hm[:, 3].all() and np.diff(np.r_[Efr+E0, hm[:, 0]]).max() < 1e-11
assert hm[:, 2].min() > 0.9 and abs(hm[-1, 1]-1) < 1e-6 and hi[:, 1].min() > 1.3
print('g_max %.4f Ha; MOM smallest step overlap %.4f' % (gmax, hm[:, 2].min()))
print('MOM closest |P-P_target| %.4f at iteration %d' % (hm[:, 4].min(), hm[:, 4].argmin()+1))
print('it, MOM: E-E0 (Ha), w, step overlap | IMOM: E-E0 (Ha), w')
for k in (1, 3, 6, 10, 15, 20, 30, 60):
    print(' %3d %8.5f %7.4f %7.4f | %8.5f %7.4f' % (k, hm[k-1, 0]-E0, hm[k-1, 1], hm[k-1, 2], hi[k-1, 0]-E0, hi[k-1, 1]))
print('IMOM last 100 it: E-E0 from %.4f to %.4f Ha' % (hi[-100:, 0].min()-E0, hi[-100:, 0].max()-E0))
print('IMOM min w %.4f, min step overlap %.4f' % (hi[:, 1].min(), hi[:, 2].min()))

# tilted guess, alpha = 0.2
print('tilt (deg), MOM, IMOM at alpha=0.2'); split = 0
for deg in (-40, -30, -20, 20, 30, 40):
    t = np.radians(deg); st = [np.c_[C0[:, 0], np.cos(t)*a_+np.sin(t)*i_], ground[1]]
    (l1, h1), (l2, h2) = run(st, 'MOM', 0.2), run(st, 'IMOM', 0.2)
    assert select('proj', st[0], C0, 2) != [0, 1] and l2 != 'ground'
    split += l1 == 'ground' and l2 == 'target'
    print(' %4d %s (%d it) %s (%d it)' % (deg, l1, len(h1), l2, len(h2)))
assert split > 0

# gauge dependence of the criteria
frac = {}
for crit in ('signed', 'abs', 'proj', 'det'):
    rot = lambda t: np.array([[np.cos(t), -np.sin(t)], [np.sin(t), np.cos(t)]])
    frac[crit] = np.mean([select(crit, guess[0] @ rot(t), Ct[0], 2) != [0, 1] for t in np.arange(720)*np.pi/360])
assert frac['signed'] > 0.5 and frac['proj'] == 0 and frac['det'] == 0
print('Fraction of sampled gauges rejecting target:', {k: round(float(v), 3) for k, v in frac.items()})
col = guess[0].T @ target[0][:, 1]; v = col/np.linalg.norm(col); u = np.array([-v[1], v[0]])
bad = [guess[0] @ np.c_[u+v, u-v]/2**0.5, guess[1]]
assert np.allclose(dens(bad), dens(guess), atol=1e-12)
print('|sum O| in bad gauge, occ|virt', np.round(abs((bad[0].T @ Ct[0]).sum(0)), 4))
lab = {c: run(bad, 'IMOM', 0.2, crit=c)[0] for c in ('abs', 'proj', 'det')}
assert lab['abs'] != 'target' and lab['proj'] == lab['det'] == 'target'
print('IMOM alpha=0.2 in bad gauge:', lab)
print('all good')
```

It prints:

```
Model, alpha=1, tilt 0.01 rad: U/E, final n_z MOM, IMOM, E/2U; 1/sqrt2=0.7071
  0.45   1.0000   1.0000   1.1111
  0.60   0.8333   0.8333   0.8333
  0.69   0.7246   0.7246   0.7246
  0.72  -1.0000   0.6944   0.6944
  0.90  -1.0000   0.5556   0.5556
  1.30  -1.0000   0.3846   0.3846
Model U/E=0.60, alpha=0.2: critical tilt 26.565 deg
Random trials: det and proj choices differ in 50 of 1000
H4 spacings (bohr) (1.6, 1.9, 1.75) UHF/STO-3G
E_ground -2.146443 Ha, lowest eigenvalue of H there 0.1260 Ha
RHF orbital energies (Ha) [-0.6579 -0.4206  0.3735  0.9838]
Frozen: J 0.4647 K 0.1278 U 0.3370 E 0.4571 U-E -0.1202 Ha
Frozen: U/E 0.7371, model critical tilt 21.26 deg
E_target -1.690422 Ha, excitation 0.456021 Ha = 12.409 eV
<S^2> target 0.9994, w(target) 1.9960
D at target (Ha) [-0.14   0.517  0.829  0.893  1.044  1.433  1.55   1.648]
eig H at target (Ha) [-0.556  0.131  0.371  0.684  0.773  0.991  1.093  1.373]
p^2 on guess, target alpha orbitals occ|virt [9.967e-01 9.993e-01 3.300e-03 7.000e-04]
alpha 0.2 shift 0.0 Ha: top multiplier 0.9532+0.0000i
   MOM target (353 it), IMOM target (353 it)
alpha 1.0 shift 0.0 Ha: top multiplier -1.4361+0.0000i
   MOM unconverged (1000 it), IMOM unconverged (1000 it)
alpha 1.0 shift 1.5 Ha: top multiplier 1.3853+0.0000i
   MOM ground (340 it), IMOM unconverged (1000 it)
Measured growth per step near target, shift 1.5 Ha: 1.3853
g_max 0.7273 Ha; MOM smallest step overlap 0.9828
MOM closest |P-P_target| 0.0642 at iteration 7
it, MOM: E-E0 (Ha), w, step overlap | IMOM: E-E0 (Ha), w
   1  0.45679  2.0000  0.9999 |  0.45679  2.0000
   3  0.45645  1.9998  1.0000 |  0.45645  1.9998
   6  0.45614  1.9994  1.0000 |  0.45614  1.9994
  10  0.45439  1.9964  0.9997 |  0.45439  1.9964
  15  0.41494  1.9290  0.9946 |  0.41494  1.9290
  20  0.15738  1.4407  0.9846 |  0.35659  1.5463
  30  0.01344  1.0445  0.9995 |  0.28492  1.5381
  60  0.00039  1.0013  1.0000 |  0.28004  1.5436
IMOM last 100 it: E-E0 from 0.2844 to 0.2862 Ha
IMOM min w 1.5379, min step overlap 0.0137
tilt (deg), MOM, IMOM at alpha=0.2
  -40 ground (614 it) target (399 it)
  -30 ground (614 it) target (365 it)
  -20 target (348 it) target (348 it)
   20 target (360 it) target (360 it)
   30 ground (614 it) target (350 it)
   40 ground (615 it) target (333 it)
Fraction of sampled gauges rejecting target: {'signed': 0.761, 'abs': 0.056, 'proj': 0.0, 'det': 0.0}
|sum O| in bad gauge, occ|virt [1.4119 0.     0.0808 0.0027]
IMOM alpha=0.2 in bad gauge: {'abs': 'unconverged', 'proj': 'target', 'det': 'target'}
all good
```
